# Tail supersaturation and emitter push

A substitutional donor A that migrates as a dopant–interstitial pair AI carries self-interstitials into the crystal. They are set free where the pair dissociates, and their return to the surface requires a concentration gradient. The derivation below obtains the resulting supersaturation beneath the dopant profile, the shape of the profile, and the enhanced spreading of a buried dopant layer.

## 1. Premises and conventions

The depth $x$ is measured from the surface at $x=0$ into the crystal, and a flux is positive when it points to larger $x$. Temperature is uniform and constant. An asterisk marks the equilibrium value of a point-defect concentration. The supersaturation ratios are

$$s=\frac{C_I}{C_I^*},\qquad s_V=\frac{C_V}{C_V^*}.$$

The model rests on these premises:

1. The free self-interstitial I, the free vacancy V and the pair AI are neutral. They therefore diffuse without drift, and $C_I^*$ and $C_V^*$ do not depend on the Fermi level. The ionised substitutional donor A$^+$, of concentration $C$, is immobile.
2. The pair reaction $\mathrm{AI}\rightleftharpoons \mathrm{A}^++e^-+\mathrm{I}$ is in local equilibrium. With Boltzmann statistics for the carriers, mass action gives
$$C_{AI}=k\,C\,\frac{n}{n_i}\,C_I ,$$
where $k$ depends on temperature and $n_i$ is the intrinsic carrier density. Pairs are a small part of the dopant, $C_{AI}\ll C$.
3. The carriers obey $np=n_i^2$ and local neutrality $n-p=C$ in the emitter.
4. Recombination and generation, $\mathrm{I}+\mathrm{V}\rightleftharpoons 0$, are in local equilibrium below the emitter, so that $C_IC_V=C_I^*C_V^*$ and $s_V=1/s$ there.
5. The surface holds free defects at equilibrium: $C_I(0)=C_I^*$ and $C_V(0)=C_V^*$. The donor concentration there is fixed at $C_0$.
6. Point defects are quasi-steady: the storage term in their net balance is dropped.
7. The emitter ends at a depth $w$, beyond which the contribution of AI to the defect balance is dropped. No sinks act in $0<x<w$. For $x>w$, sinks remove defect $j$ (I or V) at the rate $D_j(C_j-C_j^*)/\lambda^2$, with the same length $\lambda$ for both defects. The crystal is treated as semi-infinite.

## 2. The conserved defect flux

Consider the net number of interstitials, free or paired, minus the number of vacancies:

$$M=C_I+C_{AI}-C_V .$$

Dissociation of a pair turns one AI into one I and leaves $M$ unchanged. Recombination removes one I and one V and also leaves $M$ unchanged. The reaction rates therefore cancel when the three continuity equations are combined. For $0<x<w$,

$$\frac{\partial M}{\partial t}=\frac{\partial^2\Phi}{\partial x^2},\qquad
\Phi=D_IC_I+D_{AI}C_{AI}-D_VC_V .$$

The net flux is $J=-\partial\Phi/\partial x$. Under the quasi-steady premise, $\partial^2\Phi/\partial x^2=0$. Thus $J$ is uniform across the emitter and

$$\Phi(w)=\Phi(0)-Jw. \tag{1}$$

A uniform flux does not by itself make $\Phi$ uniform. That requires $J=0$, and the sinks below the emitter determine $J$.

### Flux into the substrate

Let $\Phi^*=D_IC_I^*-D_VC_V^*$. For $x>w$ the steady equations of the two free defects are

$$D_I\frac{d^2C_I}{dx^2}=\frac{D_I(C_I-C_I^*)}{\lambda^2}+R,\qquad
D_V\frac{d^2C_V}{dx^2}=\frac{D_V(C_V-C_V^*)}{\lambda^2}+R,$$

where $R$ is the net recombination rate. Subtraction removes $R$:

$$\frac{d^2\Phi}{dx^2}=\frac{\Phi-\Phi^*}{\lambda^2}.$$

The solution that stays bounded at large depth is

$$\Phi-\Phi^*=\left[\Phi(w)-\Phi^*\right]e^{-(x-w)/\lambda}.$$

Its flux at $x=w$ equals the emitter flux, because no defects accumulate at that plane:

$$J=\frac{\Phi(w)-\Phi^*}{\lambda}. \tag{2}$$

### Matching to the surface

The surface conditions give

$$\Phi(0)=\Phi^*+D_{AI}C_{AI}(0).$$

Inserting this and equation (2) into equation (1) yields

$$\Phi(w)-\Phi^*=\frac{D_{AI}C_{AI}(0)}{1+w/\lambda}. \tag{3}$$

For $w/\lambda\to0$ the net flux is too weak to change $\Phi$ across the emitter, and $\Phi$ is uniform there. This is the meaning of weak bulk sinks in the present model.

## 3. Supersaturation beneath the emitter

At $x=w$ the pair term is dropped and $s_V=1/s$. Write $s_{\mathrm{tail}}$ for the value of $s$ at this plane. The left side of equation (3) is then

$$D_IC_I^*(s_{\mathrm{tail}}-1)+D_VC_V^*\left(1-\frac1{s_{\mathrm{tail}}}\right).$$

Define the dimensionless quantities

$$r_0=\frac{D_{AI}C_{AI}(0)}{D_IC_I^*},\qquad
q=\frac{D_VC_V^*}{D_IC_I^*},\qquad
g=\frac{r_0}{1+w/\lambda}.$$

Division of equation (3) by $D_IC_I^*$ gives

$$(s_{\mathrm{tail}}-1)+q\left(1-\frac1{s_{\mathrm{tail}}}\right)=g. \tag{4}$$

Multiplication by $s_{\mathrm{tail}}$ produces the quadratic $s_{\mathrm{tail}}^2-(1+g-q)s_{\mathrm{tail}}-q=0$. The product of its roots is $-q$, so one root is positive:

$$s_{\mathrm{tail}}=\frac{1+g-q+\sqrt{(1+g-q)^2+4q}}{2}. \tag{5}$$

The left side of equation (4) increases with $s_{\mathrm{tail}}$ and vanishes at $s_{\mathrm{tail}}=1$. Hence $g>0$ implies $s_{\mathrm{tail}}>1$. Equation (4) then also gives the bounds

$$1+g-q<s_{\mathrm{tail}}<1+g .$$

Vacancies supplied by the surface thus lower the supersaturation by less than $q$. When both $q\to0$ and $w/\lambda\to0$,

$$\boxed{\,s_{\mathrm{tail}}=1+\frac{D_{AI}C_{AI}(0)}{D_IC_I^*}\,} \tag{6}$$

In this limit $D_IC_I+D_{AI}C_{AI}$ is uniform. The inward flux of pairs is then balanced by an equal outward flux of free interstitials.

### The surface pair concentration

The pair concentration can be replaced by a dopant diffusivity. At equilibrium defect concentration and for $C\ll n_i$, where $n\simeq n_i$, the dopant flux is $-D_{AI}kC_I^*\,\partial C/\partial x$. The intrinsic equilibrium diffusivity of A is therefore

$$D_A^*=D_{AI}\,k\,C_I^* .$$

Mass action at the surface, where $C_I=C_I^*$, gives

$$r_0=\frac{D_A^*C_0}{D_IC_I^*}\,\frac{n_0}{n_i},\qquad
n_0=\frac{C_0}{2}+\sqrt{\frac{C_0^2}{4}+n_i^2}. \tag{7}$$

The second relation is the positive solution of $n_0-n_i^2/n_0=C_0$.

## 4. Origin of the kink and tail

This section uses the limit of equation (6). Define the local quantity

$$r(C)=\frac{D_A^*C}{D_IC_I^*}\,\frac{n}{n_i}.$$

Mass action gives $D_{AI}C_{AI}=D_IC_I^*\,s\,r$. Uniformity of $D_IC_I+D_{AI}C_{AI}$ then means $s(1+r)=1+r_0$, or

$$s(x)=\frac{1+r_0}{1+r(x)}. \tag{8}$$

The supersaturation equals 1 at the surface and rises to $1+r_0$ as the dopant concentration falls. The dopant flux follows as

$$J_A=-\frac{\partial(D_{AI}C_{AI})}{\partial x}
=-D_IC_I^*(1+r_0)\frac{\partial}{\partial x}\left(\frac{r}{1+r}\right)
=-D_IC_I^*\frac{1+r_0}{(1+r)^2}\frac{dr}{dC}\frac{\partial C}{\partial x}.$$

To evaluate $dr/dC$, differentiate $n-n_i^2/n=C$. This gives $dn/dC=n/(n+p)$, and with $C=n-p$,

$$\frac{d(Cn)}{dC}=n+\frac{(n-p)n}{n+p}=\frac{2n^2}{n+p}.$$

The effective dopant diffusivity, defined by $J_A=-D_{\mathrm{eff}}\,\partial C/\partial x$, is therefore

$$D_{\mathrm{eff}}(C)=D_A^*\,\frac{2n^2}{n_i(n+p)}\,\frac{1+r_0}{(1+r)^2}. \tag{9}$$

Its two end values are

$$D_{\mathrm{eff}}(C_0)=\frac{D_A^*}{1+r_0}\,\frac{2n_0^2}{n_i(n_0+p_0)},\qquad
D_{\mathrm{eff}}(C\to0)=D_A^*(1+r_0),$$

with $p_0=n_i^2/n_0$. At the surface the return flow of interstitials restrains the pairs, which gives the factor $1/(1+r_0)$. In the tail the supersaturation multiplies the intrinsic diffusivity by $1+r_0$. At equal dopant flux the concentration gradient is inversely proportional to $D_{\mathrm{eff}}$. If $D_{\mathrm{eff}}$ is larger in the tail than at the surface, the profile has a steep part followed by a flatter tail, and the kink is the passage between them.

## 5. Diffusivity of a buried layer

Let a second dopant B form a buried layer just below $x=w$, with concentration $C_B\ll n_i$. The carrier densities are then close to $n_i$ and there is no field. B migrates through pairs BI and BV, which are a small part of its total concentration and whose effect on the defect balance is dropped. Mass action gives

$$C_{BI}=k_{BI}C_BC_I,\qquad C_{BV}=k_{BV}C_BC_V .$$

The flux of B is

$$J_B=-\frac{\partial}{\partial x}\left[\left(D_{BI}k_{BI}C_I+D_{BV}k_{BV}C_V\right)C_B\right].$$

At defect equilibrium the bracket defines the diffusivity $D_B^*$ and its interstitial fraction $f_I$:

$$D_B^*=D_{BI}k_{BI}C_I^*+D_{BV}k_{BV}C_V^*,\qquad
f_I=\frac{D_{BI}k_{BI}C_I^*}{D_B^*}.$$

The layer and its distance from $w$ are taken as small compared with $\lambda$, so that $s=s_{\mathrm{tail}}$ throughout it. The factor in front of $C_B$ can then be taken outside the derivative, and

$$\boxed{\,\frac{D_B}{D_B^*}=f_Is_{\mathrm{tail}}+(1-f_I)s_V,\qquad s_V=\frac1{s_{\mathrm{tail}}}\,} \tag{10}$$

The dilute tail of the emitter dopant A obeys the same relation with $f_I=1$, since A migrates through AI in this model.

The sign of the effect follows from the rearrangement

$$\frac{D_B}{D_B^*}-1=\frac{(s_{\mathrm{tail}}-1)\left[(1+s_{\mathrm{tail}})f_I-1\right]}{s_{\mathrm{tail}}}.$$

For $s_{\mathrm{tail}}>1$, diffusion of B is enhanced if $f_I>1/(1+s_{\mathrm{tail}})$ and retarded if $f_I$ is smaller than this value.

### Displacement of the layer edge

Let the buried layer start as a Gaussian of standard deviation $\sigma_0$, far enough from the surface to be treated as lying in an infinite medium. For constant $D_B$, substitution into the diffusion equation shows that it remains Gaussian, with

$$\sigma^2(t)=\sigma_0^2+2D_Bt . \tag{11}$$

Define the layer edge as the deeper point at which $C_B$ equals $e^{-1/2}$ times its current peak. This edge lies a distance $\sigma$ below the layer centre. The emitter push is the additional depth of the edge relative to diffusion at defect equilibrium:

$$\Delta x=\sqrt{\sigma_0^2+2D_Bt}-\sqrt{\sigma_0^2+2D_B^*t}. \tag{12}$$

## 6. Illustration: a phosphorus solar-cell emitter

Consider a model phosphorus emitter in silicon at 1100 K, with a buried acceptor layer beneath it. The table lists the conditions of the exercise and the assumed parameters of the model.

| Quantity | Value | Unit | Status |
|---|---:|---|---|
| Diffusion time $t$ | 1800 | s | given |
| Surface donor concentration $C_0$ | 2 × 10²⁰ | cm⁻³ | given |
| Emitter depth $w$ | 300 | nm | given |
| Initial layer width $\sigma_0$ | 20 | nm | given |
| Intrinsic carrier density $n_i$ | 10¹⁹ | cm⁻³ | assumed |
| Donor diffusivity $D_A^*$ | 7 × 10⁻¹⁷ | cm² s⁻¹ | assumed |
| Interstitial product $D_IC_I^*$ | 3000 | cm⁻¹ s⁻¹ | assumed |
| Vacancy product $D_VC_V^*$ | 1500 | cm⁻¹ s⁻¹ | assumed |
| Sink length $\lambda$ | 10000 | nm | assumed |
| Largest donor concentration below $w$ | 10¹⁷ | cm⁻³ | assumed |
| Acceptor diffusivity $D_B^*$ | 10⁻¹⁶ | cm² s⁻¹ | assumed |
| Acceptor interstitial fraction $f_I$ | 0.9 | – | assumed |

**Pair transport.** Equation (7) gives $n_0/n_i=$ 20.0 and $r_0=$ 93.6. At the largest donor concentration below $w$, the local quantity $r$ is 0.00235. This is less than one hundredth, consistent with dropping the pair term there.

**Supersaturation.** The limiting formula (6) gives $s_{\mathrm{tail}}=$ 94.6. With the sink ratio $w/\lambda=$ 0.0300 and the vacancy ratio $q=$ 0.500, equation (5) gives $s_{\mathrm{tail}}=$ 91.3. The two corrections together lower the result by less than a twentieth.

**Profile shape.** In the limit used for equation (9), $D_{\mathrm{eff}}/D_A^*$ is 0.423 at the surface and 94.6 in the dilute tail. The tail diffusivity is therefore larger by a factor of 224, which produces the kink.

**Emitter push.** Equation (10), with $s_{\mathrm{tail}}$ from equation (5), gives $D_B/D_B^*=$ 82.2. After the diffusion time, the standard deviation of the buried layer is 58.0 nm, compared with 20.9 nm at defect equilibrium. The emitter push in this model is

$$\Delta x=\sigma_{\mathrm{emitter}}-\sigma_{\mathrm{equilibrium}},$$

which equals 37.1 nm.